Heat capacity of partly ionized donors: kinetic term and ionization peak

**Result**

A semiconductor at fixed volume holds N_D donors per unit volume and no acceptors. Each donor binds one electron with energy E_d. Let n be the density of free electrons, f = n/N_D the ionized fraction, k Boltzmann's constant, and

ε = E_d/(kT), x = ε + 3/2.

For nondegenerate electrons, the electronic heat capacity per volume is

c_V/(N_D k) = (3/2) f + x² f(1−f)/(2−f). (1)

The first term is the heat capacity of the free electrons at fixed number. The second exists because heating changes that number, and it forms the peak.

The assumptions are these. A neutral donor has g bound states of equal energy and an ionized donor has one state. E_d, g and the band masses do not depend on temperature. Electrons interact with nothing but the donor that binds them, except that the sample as a whole is neutral. Holes and lattice vibrations are left out.

**1. The simplest case: one donor in a box**

Take one donor and its one electron in a box of volume 1/N_D. Let the neutral donor have energy zero. The bound states then contribute g to the partition function. A free electron has energy E_d plus its kinetic energy, so the free states contribute

(N_c/N_D) e^(−ε),

where N_c is the sum of the kinetic Boltzmann factors over all band states, per unit volume.

To find N_c, let the band have ν equivalent valleys, each an ellipsoid with two transverse masses m_t and one longitudinal mass m_l. With two spin states,

N_c = 2ν ∫ d³q/(2π)³ exp[−(ħ²/2kT)(q_x²/m_t + q_y²/m_t + q_z²/m_l)],

where q is measured from the valley minimum. Each direction gives a Gaussian integral, √(2πmkT)/ħ. Their product, with (2πħ)³ = h³, is

N_c = 2(2πm_d kT/h²)^(3/2), m_d = ν^(2/3)(m_t² m_l)^(1/3).

The anisotropy therefore enters through m_d alone. Since N_c ∝ T^(3/2), the mean kinetic energy is

kT² d(ln N_c)/dT = (3/2)kT.

Define

K = (N_c/g) e^(−ε), κ = K/N_D.

The ratio of free to bound weight is κ, so the probability p that the donor is ionized obeys

p/(1−p) = κ.

The mean energy is p(E_d + 3kT/2) = p kT x. To differentiate it we need dp/dT. From ln κ = constant + (3/2) ln T − E_d/(kT),

T d(ln κ)/dT = 3/2 + ε = x.

The left side of the ionization law gives d ln[p/(1−p)] = dp/[p(1−p)]. Hence T dp/dT = x p(1−p), and the heat capacity is

C/k = (3/2)p + x² p(1−p).

This already has the structure of (1). When κ → 0 the electron is bound and C vanishes. When κ → ∞ it is free and C/k → 3/2. Between these limits the donor fluctuates between two states of different energy, and the second term is positive.

**2. Many donors share their electrons**

In a crystal an electron may leave one donor and be captured by another. Consider N donors and N electrons in a volume V = N/N_D, with M electrons free. There are N!/[M!(N−M)!] ways to choose the ionized donors. The free electrons are identical, which gives 1/M! in the nondegenerate regime. The weight of M is

Z_M = N!/[M!(N−M)!] · g^(N−M) · (V N_c e^(−ε))^M/M!.

The ratio of neighbouring weights is

Z_(M+1)/Z_M = V K (N−M)/(M+1)².

The most probable M is where this ratio passes through one. For large N the 1 beside M can be dropped. Dividing by V gives the law of mass action,

n²/(N_D−n) = K, or f²/(1−f) = κ. (2)

This is the quadratic f² + κf − κ = 0. Its positive root is

f = [−κ + √(κ²+4κ)]/2.

Multiplying numerator and denominator by κ + √(κ²+4κ) leaves 4κ on top, so

f = 2/[1 + √(1+4/κ)]. (3)

Compare this with the single box. Equation (2) can be written f/(1−f) = κ/f, whereas the box has p/(1−p) = κ. Since f < 1, sharing raises the ionized fraction at the same κ. For κ → 0 the difference is large: p ≈ κ but f ≈ √κ. An electron in the crystal can be recaptured only by an ionized donor, and in freeze-out these are rare.

**3. The heat capacity**

Measured from the state in which all donors are neutral, the energy density is

u = n(E_d + 3kT/2).

If the band edge is chosen as zero instead, the energy is (3/2)nkT − (N_D−n)E_d = u − N_D E_d. The two differ by a constant, so the heat capacity is the same. Differentiation gives

c_V = (3/2)nk + (E_d + 3kT/2) dn/dT. (4)

Next take the logarithm of (2), 2 ln n − ln(N_D−n) = ln K, and differentiate:

[2/n + 1/(N_D−n)] dn/dT = x/T.

The right side is the same logarithmic derivative as in section 1. The bracket equals (2N_D−n)/[n(N_D−n)], so

T dn/dT = x n(N_D−n)/(2N_D−n) = x n(1−f)/(2−f). (5)

Insert (5) into (4), using E_d + 3kT/2 = kT x:

c_V = (3/2)nk + k x² n(1−f)/(2−f).

Division by N_D k gives (1).

The word "kinetic" needs care. The first term is the change of kinetic energy at fixed n. Each newly released electron also brings kinetic energy 3kT/2, and this belongs to the second term, where it makes up the share (3/2)/x. The rest of that term, ε/x, is work against the binding. The split in (1) is thus between fixed n and changing n, not between kinetic and binding energy.

**4. The second term as number noise**

In the canonical ensemble C = Var(U)/(kT²), where U is the total energy. At given M, the free electrons have 3M quadratic kinetic terms. Each has mean kT/2 and variance (kT)²/2, so the energy has mean M kT x and variance (3/2)M(kT)². Adding the average variance at fixed M to the variance of the mean gives

C/k = (3/2)⟨M⟩ + x² Var(M).

The variance of M follows from the weights. For large N, the slope of ln(Z_(M+1)/Z_M) with M is −[1/(N−M) + 2/M]. Near its maximum Z_M is therefore a Gaussian whose variance is the inverse of the bracket:

Var(M) = M(N−M)/(2N−M), Var(M)/N = f(1−f)/(2−f).

This reproduces (1). Independent donors would give f(1−f), as in the single box. Shared electrons reduce the noise by 1/(2−f), because a surplus of free electrons leaves more empty donors, so that each free electron is captured sooner.

Summing the weights Z_M directly, for the silicon example below at 50 K, gives C/(Nk) = 9.5687 for N = 100, 9.5476 for N = 1000 and 9.5455 for N = 10000. Formula (1) gives 9.5453. The difference falls in proportion to 1/N, as expected of a finite-size correction.

**5. Two limits**

Freeze-out means κ ≪ 1. Then f ≈ √κ, and (1) becomes

c_V/(N_D k) ≈ f(x²+3)/2, f ≈ [N_c/(gN_D)]^(1/2) e^(−E_d/2kT).

The activation energy of n is half the binding energy. The ionization term exceeds the kinetic term by the factor x²/3, which is large when kT ≪ E_d.

At high temperature κ ≫ 1 and almost all donors are ionized. To first order in 1−f, the factor f/(2−f) may be set to one, while (3/2)f = 3/2 − (3/2)(1−f). Therefore

c_V/(N_D k) − 3/2 ≈ (1−f)(x² − 3/2).

Since x > 3/2, x² exceeds 9/4 and the right side is positive. Within this model the total approaches 3/2 from above. It starts from zero at T = 0, so it must pass through a maximum higher than 3/2.

**6. Where the ionization term peaks**

Write the ionization term as x²h, with h = f(1−f)/(2−f). It is stationary when

d(ln h)/d(ln T) + 2 d(ln x)/d(ln T) = 0.

The second derivative is simple: dε/d(ln T) = −ε, so d(ln x)/d(ln T) = −ε/x. For the first, (5) gives df/d(ln T) = x h, and

d(ln h)/df = 1/f − 1/(1−f) + 1/(2−f).

Multiplying the two and collecting over (2−f)²,

d(ln h)/d(ln T) = x[(1−2f)(2−f) + f(1−f)]/(2−f)² = x(2−4f+f²)/(2−f)².

The numerator 2−4f+f² equals (2−f)²−2. The peak condition is therefore

1 − 2/(2−f)² = 2ε/x². (6)

The right side is positive. It is at most 1/3, because x² − 6ε = (ε−3/2)² ≥ 0. Hence (2−f)² lies above 2 and does not exceed 3, or

2−√3 ≤ f < 2−√2, numerically 0.268 ≤ f < 0.586.

The number noise h alone is largest at f = 2−√2. The factor x² falls with temperature and moves the peak to smaller f.

Equation (6) also shows when there is one peak. The term rises with T while the left side exceeds the right. At T → 0 the left side is 1/2 and the right side zero. On heating, f increases and the left side falls, while the right side rises until ε = 3/2, that is, until kT = 2E_d/3. Suppose f already exceeds 2−√2 at that temperature. The left side is then negative, so the two have crossed once. At higher temperature it stays negative while the right side stays positive, and there is no second crossing. The condition holds for dilute donors; in the silicon example below it requires N_D to be less than about 6×10¹⁷ cm⁻³. The kinetic term (3/2)f rises steadily with T, by (5), and has no peak of its own.

More donors at fixed E_d and g lower κ and hence f at each temperature. The left side of (6) is then larger at the old peak, where the term is still rising, so the peak moves to higher temperature.

**7. Lithium in silicon**

Lithium sits between the lattice sites of silicon and acts as a shallow donor. The six valleys give six orbital ground-state combinations, which the donor core splits into a single level, A1, and a group of five that lie close together in energy. For common substitutional donors such as phosphorus, A1 is lowest, so g = 2 with spin. For interstitial lithium the order is inverted and the group of five is lowest, so g = 10.

The inputs are rough typical values: E_d = 33 meV, m_l = 0.92 and m_t = 0.19 electron masses, and ν = 6. These give m_d = 1.06 electron masses. The doping is N_D = 10¹⁵ cm⁻³.

At 60 K, N_c = 2.454×10¹⁸ cm⁻³ and kT = 5.170 meV. The steps, with unrounded values carried from line to line, are

ε = 33/5.170 = 6.38, x = 7.88
K = 2.454×10¹⁷ × e^(−6.38) = 4.15×10¹⁴ cm⁻³
κ = 0.415
f = 2/[1 + √(1+4/0.415)] = 0.469
kinetic term = 1.5 × 0.469 = 0.70
ionization term = 7.88² × 0.469 × 0.531/1.531 = 10.1

The total is 10.8 k per donor, about seven times the value 3/2 of fully ionized donors. Other temperatures show how the balance shifts:

T = 30 K: f = 0.016, kinetic 0.023, ionization 1.58
T = 40 K: f = 0.092, kinetic 0.14, ionization 5.36
T = 77 K: f = 0.764, kinetic 1.15, ionization 6.12
T = 100 K: f = 0.925, kinetic 1.39, ionization 1.83
T = 150 K: f = 0.987, kinetic 1.48, ionization 0.21

Both limits can be checked. At 20 K, f = 4.78×10⁻⁴ and x = 20.65, so the freeze-out form gives 4.78×10⁻⁴ × 429.3/2 = 0.103, against 0.1025 from (1). At 300 K, 1−f = 0.0013 and x = 2.78, so the predicted excess over 3/2 is 0.0013 × 6.2 = 0.008. Formula (1) gives a total of 1.508.

The ionization term peaks at 57.7 K with 10.2 k per donor, and is above half that height from 39 to 81 K. There ε = 6.643, so 2ε/x² = 0.200, and (6) gives f = 2 − √(2/0.800) = 0.419, as found by direct maximization. Of this term, the share 1.5/8.14 = 18% is kinetic energy of newly released electrons. At kT = 2E_d/3, or 255 K, f = 0.998, so the peak is unique.

The total peaks slightly later, at 58.6 K, because the kinetic term is still rising. Its height is 10.85 k per donor, or

10.85 × 10¹⁵ cm⁻³ × 1.381×10⁻²³ J/K = 1.5×10⁻⁷ J/(cm³ K).

**8. What the model leaves out**

Each change below is made separately, with the other inputs held fixed; the reference is the total peak of 10.85 k at 58.6 K.

*Excited donor states.* With the A1 level placed 1.8 meV above the ground level, the peak is 10.48 k at 59.5 K. Adding rough n = 2 levels as well gives 10.43 k at 58.7 K. The plain sum over higher levels does not converge: with rough n = 3 and n = 4 levels the peak is about 10.6 k at 57 K, through n = 6 about 11.1 k at 55 K, and through n = 8 about 11.8 k at 53 K. These levels are bound by about kT or less and their number grows as n², so the sum needs a cutoff. Giving each level of binding energy E the Planck–Larkin weight exp(E/kT) − 1 − E/kT makes the sum converge, with a peak of about 10.3 k at 59 K. The correction is then about 5%, but its size and even its sign depend on how the weakly bound levels are treated. Deep in freeze-out the A1 level matters far more. Neutral donors exchange population between the two levels, which gives a small peak of 0.10 k at 10 K, where the ionization term is only 1.5×10⁻⁵ k. Formula (1) therefore does not describe the electronic heat capacity of lithium donors at that temperature. Even at 20 K the A1 level raises it by more than half, so the 20 K value in section 7 checks the freeze-out form of the model and is not a prediction for lithium.

*Compensation.* If N_A acceptors each take an electron, the number of ionized donors is n+N_A and (2) becomes

n(n+N_A)/(N_D−N_A−n) = K.

For n ≪ N_A, n is proportional to K, and its activation energy is E_d instead of E_d/2. With N_A = 0.01 N_D the peak falls by only 0.5%, since n is then much larger than N_A. At 30 K, where n would be just 1.6 N_A even without the loss of electrons to acceptors, the heat capacity falls by 5%, from 1.60 to 1.52 k per donor.

*Coulomb interaction.* Free electrons at the peak have a screening length of 86 nm. The corresponding lowering of the binding energy is about 1.4 meV. Held constant, it moves the peak to 56.5 K and lowers it to 10.7 k. A cube with the screening length as its edge contains only 0.28 electrons, so the picture of smooth screening is poor and the shift is an order-of-magnitude estimate. The change in height is not settled even in sign: if the lowering is allowed to vary with n and T, the same screening formula raises the peak slightly, while still moving it to lower temperature.

*Degeneracy and overlap.* At the peak n/N_c = 1.9×10⁻⁴. Full Fermi–Dirac statistics changes the heat capacity there by about one part in 10⁵. The donor radius is about 2 nm and the mean spacing 100 nm, so overlap of neighbouring donors is neglected safely here. Heavy doping breaks both assumptions.

*Holes.* Electron–hole pairs add about 3×10⁻⁷ k per donor at 300 K. Between about 400 and 500 K they take over, so 3/2 is the high-temperature limit of the donor model only. The value 3/2 also assumes a parabolic band. With a rough nonparabolicity of 0.3 to 0.5 eV⁻¹ the value at 300 K is 1.57 to 1.60 instead of 1.508, so the excess of 0.008 in section 7 checks the model and is not a prediction for silicon; the peak rises only to about 10.9 k. Silicon with this doping comes within several per cent of 3/2 near 300 K but does not stay there on further heating.

**9. The real case**

A doping of 10¹⁵ cm⁻³ is moderate for silicon. The example requires oxygen-poor material, because lithium–oxygen complexes are donors of a different kind. Lithium is mobile in warm silicon, but with a rough barrier of 0.65 eV and an attempt rate of 10¹³ s⁻¹ its hop rate at the peak is about 10⁻⁴³ s⁻¹, so N_D is fixed during a measurement near the peak. At 300 K the same estimate gives about 10² hops per second, so a fixed N_D is not assured at room temperature and above. Real samples also contain some acceptors. One acceptor per hundred donors is nearly harmless at the peak but not in freeze-out, provided the compensated donors can still capture electrons. Mobile lithium ions can instead pair with acceptors; if every acceptor is paired, the only effect is 1% fewer donors, and the heat capacity at 30 K falls by just 0.5%. In lithium-drifted detectors, where lithium is used to compensate acceptors, formula (1) does not apply.

The lattice sets the hardest limit on observing the peak. A Debye model with a rough Debye temperature of 640 K gives a lattice heat capacity of about 0.1 J/(cm³ K) at 58.6 K. This is probably too low by a factor of two to three, since silicon has soft transverse acoustic vibrations that a single Debye temperature of this size does not describe. The electronic part is thus about 10⁻⁶ of the lattice part or less. A calorimeter would have to resolve the total heat capacity to better than one part per million, and the lattice part would have to be known equally well, for instance from an undoped reference. The ionization peak dominates the heat capacity of the donor electrons, but not that of the crystal. Further values for the example are in the numerical output.

Values computed for the example and the checks

```
Li in Si, rough inputs; c is in k per donor
N_D = 1.0e+15 cm^-3, E_d = 33.0 meV, g = 10
masses: long. 0.92, trans. 0.19, DOS 1.061 m_e; valleys 6
k-space count at 60 K: N_c = 2.4542e+18 cm^-3, mean KE = 1.5000 kT
T(K)    f          kinetic    ionization total
  20  4.777e-04  7.166e-04  1.018e-01  0.1025
  30  1.563e-02  2.344e-02  1.577e+00  1.6009
  40  9.185e-02  1.378e-01  5.360e+00  5.4981
  50  2.560e-01  3.840e-01  9.161e+00  9.5453
  60  4.693e-01  7.039e-01  1.011e+01  10.8135
  77  7.637e-01  1.146e+00  6.116e+00  7.2618
 100  9.253e-01  1.388e+00  1.826e+00  3.2138
 150  9.871e-01  1.481e+00  2.065e-01  1.6872
 300  9.987e-01  1.498e+00  1.002e-02  1.5081
ionization peak: T = 57.65 K, c = 10.203 k, f = 0.4185
  there E_d/kT = 6.643
  half height at 39.41 K and 80.78 K
total peak: T = 58.59 K, c = 10.846 k, f = 0.4390
  kinetic part 0.659 k, ionization part 10.188 k
  per volume: 1.498e-07 J/(cm^3 K)
uniqueness limit 2E_d/3k = 255.3 K, f there = 0.9979
canonical sums at 50 K: donors, c (k), Var(M)/N
    100  9.56867  0.109521
   1000  9.54755  0.109240
  10000  9.54548  0.109213
  formula: 9.54525  0.109210
Neglected effects (rough inputs)
A1 level at +1.8 meV: peak 10.477 k at 59.45 K
n=2 levels (meV above ground, states): 21.5 (12), 24.0 (12), 26.6 (24)
A1 and n=2 levels: peak 10.428 k at 58.66 K
A1 Schottky peak: 0.1029 k at 9.96 K
  ionization term there: 1.45e-05 k
1% acceptors: peak 10.794 k at 58.56 K
  c at 30 K: 1.5152 k, without acceptors 1.6009 k
screening length 86.2 nm, Coulomb shift 1.43 meV
  electrons per cubed length: 0.282
  shifted E_d: peak 10.710 k at 56.50 K
n/N_c at total peak: 1.85e-04
  Fermi-Dirac change of c: -1.26e-05 (relative)
  shift on halving Fermi mesh: 0.0e+00 k
donor radius 2.11 nm, spacing 100.0 nm
Li hop rate at peak: 10^(-42.9) s^-1 (barrier 0.65 eV)
electron-hole pair term at 300 K: 2.6e-07 k per donor
lattice, Debye T = 640 K: 1.220e-01 J/(cm^3 K) at peak
  electronic/lattice heat: 1.23e-06
```
